# Does a good short-stress fit validate a ten-year threshold-drift extrapolation?: verification in Python

```python
"""
Result under test: a power-law drift P(t) = C (t/tm)^n and a logarithmic drift
G(t) = b ln(1 + t/tau) can agree within a few mV over three decades of stress
time, yet differ strongly at ten years and give opposite lifetime verdicts.
Symbols: tm = geometric mean of the window ends, x = ln(t/tm), L = half-width
of the window in x, E = largest error of the best line a + b x in the window,
gap = power law minus line at ten years. Drifts are in mV, times in s.
"""
import numpy as np
from scipy import constants as sc
from scipy.optimize import linprog, brentq, curve_fit
from scipy.special import gamma
from scipy.stats import chi2, ncx2, norm

# Inputs: round model parameters, rough regime of a 4H-SiC MOSFET
C, n = 100.0, 0.1
t1, t2 = 1.0, 1.0e3
sigma, criterion = 5.0, 300.0
oxide_nm, oxide_volt, temp = 50.0, 20.0, 423.0
ten_years = 10 * sc.Julian_year
tm = np.sqrt(t1 * t2)
L = np.log(t2 / t1) / 2
x10 = np.log(ten_years / tm)


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


def power(t):
    return C * (t / tm) ** n


def best_line(amplitude, exponent, half_width):
    """Closed form of the line with least maximum error."""
    u = exponent * half_width
    s = np.sinh(u) / u
    slope = amplitude * exponent * s
    middle = amplitude * (np.cosh(u) + s - s * np.log(s)) / 2
    error = amplitude * (np.cosh(u) - s + s * np.log(s)) / 2
    return middle, slope, error, np.log(s) / exponent


def minimax_line(x, y):
    """Line with least maximum error, from its definition (linear program)."""
    one = np.ones_like(x)
    rows = np.vstack([np.c_[one, x, -one], np.c_[-one, -x, -one]])
    res = linprog([0, 0, 1], A_ub=rows, b_ub=np.r_[y, -y],
                  bounds=[(None, None)] * 3, method="highs")
    assert res.success
    return res.x


# Best logarithmic partner of the power law
a, b, E, x_star = best_line(C, n, L)
tau = tm * np.exp(-a / b)


def logarithmic(t):
    return b * np.log1p(t / tau)


xw = np.linspace(-L, L, 601)
tw = tm * np.exp(xw)
# tolerance: finite grid and solver feasibility tolerance
assert np.allclose(minimax_line(xw, power(tw)), [a, b, E], atol=1e-3)
window_diff = np.max(np.abs(power(tw) - logarithmic(tw)))
assert window_diff < E + 1.01 * b * tau / t1
gap = power(ten_years) - logarithmic(ten_years)

# Lower bound on the divergence, and its small-exponent limit
for trial_n in (0.01, 0.05, 0.1, 0.2, 0.4):
    ta, tb, te, _ = best_line(1.0, trial_n, L)
    xs = np.linspace(1.01 * L, 6 * L, 200)
    assert np.all(np.exp(trial_n * xs) - ta - tb * xs
                  > te * (2 * (xs / L) ** 2 - 1))
ta, tb, te, _ = best_line(1.0, 1e-3, L)
cheb = 2 * (x10 / L) ** 2 - 1
assert abs((np.exp(1e-3 * x10) - ta - tb * x10) / (te * cheb) - 1) < 0.02
assert abs(te / ((1e-3 * L) ** 2 / 4) - 1) < 0.01

# Lifetimes: closed forms against root finding on the drift laws
life_power = tm * (criterion / C) ** (1 / n)
life_log = tau * np.expm1(criterion / b)
for law, life in ((power, life_power), (logarithmic, life_log)):
    root = brentq(lambda y: law(np.exp(y)) - criterion, 0, 40)
    assert abs(np.exp(root) / life - 1) < 1e-6
assert life_power < ten_years < life_log

# Both laws as sums of first-order capture; optional recovery delay
delay = 1e-3


def capture_sum(spectrum, t, wait=0.0):
    y = np.linspace(np.log(t) - 300, np.log(t) + 40, 40001)
    theta = np.exp(y)
    f = spectrum(theta) * -np.expm1(-t / theta) * np.exp(-wait / theta)
    return (f.sum() - (f[0] + f[-1]) / 2) * (y[1] - y[0])


def spectrum_power(theta):
    return n * C / gamma(1 - n) * (theta / tm) ** n


def spectrum_log(theta):
    return b * np.exp(-tau / theta)


for t in (t1, tm, t2, ten_years):
    for law, spec in ((power, spectrum_power), (logarithmic, spectrum_log)):
        assert abs(capture_sum(spec, t) / law(t) - 1) < 1e-5
        assert abs(capture_sum(spec, t, delay)
                   / (law(t + delay) - law(delay)) - 1) < 1e-5


def refit(law):
    """Refit a line in the window; return its error and ten-year gap."""
    p, q, err = minimax_line(xw, law(tw))
    return err, law(ten_years) - p - q * x10


E_delay, gap_delay = refit(lambda t: power(t + delay) - power(delay))
assert abs(E_delay - E) < 0.02 and abs(gap_delay - gap) < 0.1

# A slow trap group: unseen in the window, large at ten years
slow_size, slow_time = 300.0, 1e7


def slow(t):
    return slow_size * -np.expm1(-t / slow_time)


p, q, slow_err = minimax_line(xw, a + b * xw + slow(tw))
slow_miss = a + b * x10 + slow(ten_years) - p - q * x10
assert slow_err < 0.05 and slow_miss > 0.95 * slow_size


# Noisy data: can the fit tell the two laws apart?
def fit_statistics(t_end, seed):
    count = int(round(4 * np.log10(t_end / t1))) + 1
    t = np.geomspace(t1, t_end, count)
    x = np.log(t / tm)
    design = np.c_[np.ones(count), x]
    pinv = np.linalg.pinv(design)
    truth = power(t)
    coef = pinv @ truth
    d = np.linalg.norm(truth - design @ coef)
    limit = chi2.ppf(0.95, count - 2)
    accept = ncx2.cdf(limit, count - 2, (d / sigma) ** 2)
    wrong = norm.cdf(-d / (2 * sigma))
    target = np.array([1.0, x10])
    se = sigma * np.sqrt(target @ np.linalg.inv(design.T @ design) @ target)
    miss = power(ten_years) - target @ coef
    rng = np.random.default_rng(seed)
    data = truth + sigma * rng.standard_normal((10000, count))
    fits = data @ pinv.T
    sse_log = np.sum((data - fits @ design.T) ** 2, axis=1)
    shapes = np.exp(np.outer(np.linspace(0.002, 0.4, 500), x))
    shapes /= np.linalg.norm(shapes, axis=1)[:, None]
    sse_pow = np.sum(data ** 2, axis=1) - np.max((data @ shapes.T) ** 2, axis=1)
    wrong_mc = np.mean(sse_log < sse_pow)
    accept_mc = np.mean(sse_log / sigma ** 2 < limit)
    spread = np.sum((data - data.mean(axis=1)[:, None]) ** 2, axis=1)
    r2 = np.median(1 - sse_log / spread)
    assert abs(accept_mc - accept) < 0.02      # sampling error
    assert abs(wrong_mc - wrong) < 0.03        # laws treated as parallel
    assert abs(np.std(fits @ target) / se - 1) < 0.04
    return count, d, accept, wrong, wrong_mc, r2, se, miss


short = fit_statistics(t2, 1)
longer = fit_statistics(1e5, 2)
assert longer[2] < short[2] and longer[3] < short[3]
assert short[7] > 5 * short[6]

# Reverse case: logarithmic truth, fitted by a power law
t_read = np.geomspace(t1, t2, short[0])
(rev_C, rev_n), _ = curve_fit(lambda t, c, m: c * (t / tm) ** m,
                              t_read, logarithmic(t_read), p0=[C, n])
rev_error = np.max(np.abs(rev_C * (t_read / tm) ** rev_n - logarithmic(t_read)))
rev_ten = rev_C * (ten_years / tm) ** rev_n
assert rev_ten > logarithmic(ten_years) + 100

# Neglected effect: charge trapped near the interface lowers the field between
# itself and the channel (rough cubic law, applied to the total drift)
field_power = 3


def with_feedback(t):
    bare = power(t)
    v = bare
    for _ in range(80):
        v = bare * (1 - v / (1e3 * oxide_volt)) ** field_power
    return v


E_feed, gap_feed = refit(with_feedback)
assert gap_feed > 20 * E_feed

# Neglected effect: lower use temperature (rough amplitude activation energy)
use_temp, activation = 348.0, 0.1
k_ev = sc.k / sc.e
cool_factor = np.exp(-activation / k_ev * (1 / use_temp - 1 / temp))

# Neglected effect: tunnelling through a triangular barrier, thermal supply
barrier_ev, mass_ratio = 2.7, 0.42
field = oxide_volt / (oxide_nm * 1e-9)
phi = barrier_ev * sc.e
m_ox = mass_ratio * sc.m_e


def tunnel_current(kelvin):
    """Current density in A/m2; energies counted from the Fermi level."""
    energy = np.linspace(-2.0, barrier_ev + 1.0, 80001) * sc.e
    height = np.maximum(phi - energy, 0)
    trans = np.exp(-4 * np.sqrt(2 * m_ox) * height ** 1.5
                   / (3 * sc.hbar * sc.e * field))
    supply = np.logaddexp(0, -energy / (sc.k * kelvin))
    integral = np.sum(trans * supply) * (energy[1] - energy[0])
    return (sc.e * sc.m_e * sc.k * kelvin
            / (2 * np.pi ** 2 * sc.hbar ** 3) * integral)


decay = 2 * np.sqrt(2 * m_ox * phi) / (sc.hbar * sc.e * field)
cold_limit = (sc.e ** 3 * field ** 2 * sc.m_e
              / (16 * np.pi ** 2 * sc.hbar * m_ox * phi)
              * np.exp(-4 * np.sqrt(2 * m_ox) * phi ** 1.5
                       / (3 * sc.hbar * sc.e * field)))
z = np.pi * decay * sc.k * 100.0
# tolerance: the limit formula linearizes the tunnelling exponent
assert abs(tunnel_current(100.0) / (cold_limit * z / np.sin(z)) - 1) < 0.05
current = tunnel_current(temp) * 1e-4
fluence_window = current * t2 / sc.e
fluence_ten = current * ten_years / sc.e
cap = 3.9 * sc.epsilon_0 / (oxide_nm * 1e-9) * 1e-4
charge_ten = cap * power(ten_years) * 1e-3 / sc.e
fraction_100 = cap * 0.1 / sc.e / fluence_ten

print(f"Inputs: C = {C:g} mV, n = {n:g}, window {t1:g} to {t2:g} s")
print(f"Noise {sigma:g} mV, criterion {criterion:g} mV, {temp:g} K")
print(f"Oxide {oxide_nm:g} nm, oxide voltage {oxide_volt:g} V")
show("Window centre tm", tm, "s")
show("Half-width L", L)
show("Ten years", ten_years, "s", ".5g")
show("x at ten years", x10)
show("Line value a at tm", a, "mV", ".5g")
show("Log slope b per e-fold", b, "mV", ".5g")
show("Log time constant tau", tau * 1e3, "ms")
show("Best-line error E", E, "mV")
show("Small-u estimate of E", C * (n * L) ** 2 / 4, "mV")
show("Time of largest negative error", tm * np.exp(x_star), "s")
show("Max difference of the laws in window", window_diff, "mV")
for t in (t1, tm, t2, 1e5, ten_years):
    print(f"t = {t:.4g} s: power {power(t):.2f} mV, log {logarithmic(t):.2f} mV")
show("Gap at ten years", gap, "mV")
show("Lower bound on gap", E * cheb, "mV")
show("Power-law lifetime", life_power / sc.day, "days")
show("Log-law lifetime", life_log / sc.Julian_year, "years")
show("Lifetime ratio log/power", life_log / life_power)
for theta in (tm, ten_years):
    print(f"Trap spectrum at {theta:.4g} s: power {spectrum_power(theta):.2f},"
          f" log {spectrum_log(theta):.2f} mV per e-fold")
print(f"Slow trap group: {slow_size:g} mV, capture time {slow_time:g} s")
show("Slow group drift at window end", slow(t2), "mV")
show("Ten-year miss due to slow group", slow_miss, "mV")
for name, r in (("3 decades", short), ("5 decades", longer)):
    print(f"{name}: {r[0]} readings, residual norm d = {r[1]:.2f} mV")
    print(f"{name}: log fit passes 5% test with probability {r[2]:.3g}")
    print(f"{name}: wrong law fits better: theory {r[3]:.3g}, simulated {r[4]:.3g}")
show("Median R^2 of log fit, 3 decades", short[5], "", ".3f")
show("Standard error of log fit at ten years", short[6], "mV")
show("Actual miss of least-squares log fit", short[7], "mV")
show("Miss in standard errors", short[7] / short[6], "", ".3g")
print(f"Reverse: fitted C = {rev_C:.2f} mV, n = {rev_n:.4f}")
show("Reverse: max error at readings", rev_error, "mV")
show("Reverse: power fit at ten years", rev_ten, "mV")
show("Readout delay", delay * 1e3, "ms")
show("Delay loss, power law", power(delay), "mV")
show("Delay loss, log law", logarithmic(delay), "mV")
print(f"After delay and refit: E = {E_delay:.3f} mV, gap = {gap_delay:.1f} mV")
print(f"Field feedback lowers power law by {power(t2)-with_feedback(t2):.2f} mV"
      f" at {t2:g} s, {power(ten_years)-with_feedback(ten_years):.1f} mV at 10 y")
print(f"With feedback and refit: E = {E_feed:.3f} mV, gap = {gap_feed:.1f} mV")
print(f"At {use_temp:g} K: amplitude factor {cool_factor:.3f},"
      f" gap {gap * cool_factor:.1f} mV")
print(f"Oxide field {field * 1e-8:.2f} MV/cm,"
      f" {field * 1e-8 / 10:.2f} of rough breakdown field")
print(f"Barrier {barrier_ev:g} eV, oxide mass {mass_ratio:g} m0")
show("Tunnel current density", current, "A/cm2", ".2g")
print(f"Injected electrons: {fluence_window:.2g} per cm2 in window,"
      f" {fluence_ten:.2g} per cm2 in 10 y")
show("Trapped electrons for power law at 10 y", charge_ten, "per cm2", ".3g")
show("Captured fraction that adds 100 mV in 10 y", fraction_100, "", ".2g")
print("all assertions hold")
```

It prints:

```
Inputs: C = 100 mV, n = 0.1, window 1 to 1000 s
Noise 5 mV, criterion 300 mV, 423 K
Oxide 50 nm, oxide voltage 20 V
Window centre tm: 31.62 s
Half-width L: 3.454
Ten years: 3.1558e+08 s
x at ten years: 16.12
Line value a at tm: 103 mV
Log slope b per e-fold: 10.2 mV
Log time constant tau: 1.301 ms
Best-line error E: 3.022 mV
Small-u estimate of E: 2.982 mV
Time of largest negative error: 38.55 s
Max difference of the laws in window: 3.022 mV
t = 1 s: power 70.79 mV, log 67.79 mV
t = 31.62 s: power 100.00 mV, log 103.00 mV
t = 1000 s: power 141.25 mV, log 138.23 mV
t = 1e+05 s: power 223.87 mV, log 185.20 mV
t = 3.156e+08 s: power 501.08 mV, log 267.39 mV
Gap at ten years: 233.7 mV
Lower bound on gap: 128.6 mV
Power-law lifetime: 21.61 days
Log-law lifetime: 244.7 years
Lifetime ratio log/power: 4136
Trap spectrum at 31.62 s: power 9.36, log 10.20 mV per e-fold
Trap spectrum at 3.156e+08 s: power 46.89, log 10.20 mV per e-fold
Slow trap group: 300 mV, capture time 1e+07 s
Slow group drift at window end: 0.03 mV
Ten-year miss due to slow group: 299.9 mV
3 decades: 13 readings, residual norm d = 7.50 mV
3 decades: log fit passes 5% test with probability 0.873
3 decades: wrong law fits better: theory 0.227, simulated 0.23
5 decades: 21 readings, residual norm d = 32.22 mV
5 decades: log fit passes 5% test with probability 0.00675
5 decades: wrong law fits better: theory 0.000637, simulated 0.0008
Median R^2 of log fit, 3 decades: 0.952
Standard error of log fit at ten years: 10.47 mV
Actual miss of least-squares log fit: 235.4 mV
Miss in standard errors: 22.5
Reverse: fitted C = 100.78 mV, n = 0.0981
Reverse: max error at readings: 4.02 mV
Reverse: power fit at ten years: 490.1 mV
Readout delay: 1 ms
Delay loss, power law: 35.48 mV
Delay loss, log law: 5.815 mV
After delay and refit: E = 3.024 mV, gap = 233.7 mV
Field feedback lowers power law by 2.91 mV at 1000 s, 34.3 mV at 10 y
With feedback and refit: E = 2.843 mV, gap = 206.1 mV
At 348 K: amplitude factor 0.554, gap 129.4 mV
Oxide field 4.00 MV/cm, 0.40 of rough breakdown field
Barrier 2.7 eV, oxide mass 0.42 m0
Tunnel current density: 1.5e-13 A/cm2
Injected electrons: 9.7e+08 per cm2 in window, 3e+14 per cm2 in 10 y
Trapped electrons for power law at 10 y: 2.16e+11 per cm2
Captured fraction that adds 100 mV in 10 y: 0.00014
all assertions hold
```
